# Body and gate transconductance of a long uniformly doped MOSFET channel

When the source of an n-channel transistor moves while its gate and body stay fixed, two control voltages change at once. Raising the source by a small $\delta$ lowers both the gate-source and the body-source voltage by $\delta$. A calculation that counts the gate alone gets the current wrong.

For the GaN transistor worked out below, in saturation with its source 2 V above its body, the gate transconductance of the pinned-surface model derived below is 114.0 µS. A 10 mV rise of the source, with the drain-source voltage held fixed, then seems to reduce the current by 1.14 µA. The body contributes a further 33.9 µS, so the reduction is 1.48 µA. The gate-only estimate misses 23% of the change.

Treating the body's share as a constant fraction also fails. At zero body bias and small drain voltage the threshold rises by 0.414 V per volt of reverse bias. Extending that slope to 5 V predicts a rise of 2.07 V, while the model gives $7.289-5.704=1.585$ V. What is needed is the ratio of the two transconductances and its dependence on bias.

## Definitions and the result

Voltages are referred to the source, and $V_{SB}=-V_{BS}\ge0$ is the reverse body bias. The transconductances are

$$g_m=\left.\frac{\partial I_D}{\partial V_{GS}}\right|_{V_{BS},V_{DS}},\qquad
g_{mb}=\left.\frac{\partial I_D}{\partial V_{BS}}\right|_{V_{GS},V_{DS}}=-\left.\frac{\partial I_D}{\partial V_{SB}}\right|_{V_{GS},V_{DS}} .$$

The result to be derived is

$$R\equiv\frac{g_{mb}}{g_m}=\frac{\gamma}{a+b},\qquad a=\sqrt{\phi_0+V_{SB}},\quad b=\sqrt{\phi_0+V_{SB}+V^*}. \tag{1}$$

Here $\gamma=\sqrt{2q\varepsilon_sN_A}/C_{ox}$, with $N_A$ the acceptor density, $\varepsilon_s$ the semiconductor permittivity and $C_{ox}$ the oxide capacitance per area. The potential $\phi_0$ is the band bending at strong inversion for $V_{SB}=0$. The voltage $V^*$ is the smaller of $V_{DS}$ and the saturation voltage $V_{Dsat}$.

## The charges beneath the gate

Let $y$ be the depth below the oxide and $\psi(y)$ the potential relative to the neutral body. In the depletion layer, of width $W$, the charge density is $-qN_A$, so Poisson's equation reads $d^2\psi/dy^2=qN_A/\varepsilon_s$. Both $\psi$ and its slope vanish at $y=W$. Integrating twice gives

$$\psi(y)=\frac{qN_A}{2\varepsilon_s}(W-y)^2,\qquad W=\sqrt{\frac{2\varepsilon_s\psi_s}{qN_A}},$$

where $\psi_s=\psi(0)$. The magnitude of the depletion charge per area is

$$Q_d=qN_AW=\sqrt{2q\varepsilon_sN_A\psi_s}=C_{ox}\gamma\sqrt{\psi_s}. \tag{2}$$

Let $u$ be the electron quasi-Fermi potential in the channel relative to the source. It runs from 0 at the source to $V_{DS}$ at the drain. Relative to the body it is $V=V_{SB}+u$, which lowers the electron quasi-Fermi level by $qV$. With $E_F-E_v$ taken in the neutral body, the surface electron density in Boltzmann statistics is

$$n_s=N_c\exp\!\left[\frac{q(\psi_s-V)-E_g+(E_F-E_v)}{kT}\right].$$

Take strong inversion to begin at $n_s=N_A$. Solving for $\psi_s-V$ gives

$$\phi_0=\frac{E_g-(E_F-E_v)}{q}-\frac{kT}{q}\ln\frac{N_c}{N_A}. \tag{3}$$

If all acceptors in the neutral body are ionized, $E_F-E_v=kT\ln(N_v/N_A)$. Using $n_i^2=N_cN_v e^{-E_g/kT}$, equation (3) becomes $\phi_0=2(kT/q)\ln(N_A/n_i)$, the usual $2\phi_F$.

At 300 K a tenfold rise in $n_s$ needs an increase of only 0.06 V in $\psi_s-V$. The model therefore pins the surface potential at

$$\psi_s=\phi_0+V_{SB}+u. \tag{4}$$

The gate-body voltage is $V_{GS}+V_{SB}$. Apart from the flat-band voltage $V_{FB}$, it is divided between the semiconductor and the oxide:

$$V_{GS}+V_{SB}-V_{FB}=\psi_s+\frac{Q_i+Q_d}{C_{ox}},$$

where $Q_i$ is the magnitude of the electron charge per area. Inserting (2) and (4), the explicit $V_{SB}$ cancels:

$$Q_i=C_{ox}\left[V_{GS}-V_{FB}-\phi_0-u-\gamma\sqrt{\phi_0+V_{SB}+u}\right]. \tag{5}$$

Setting $Q_i=0$ at $u=0$ gives the threshold voltage

$$V_T=V_{FB}+\phi_0+\gamma\sqrt{\phi_0+V_{SB}}.$$

In a long channel the field along the surface is weak compared with the field across it, which justifies the one-dimensional charge balance. For channel width $Z$ and mobility $\mu$, drift and diffusion together give $I_D=Z\mu Q_i\,du/dx$. The steady current is the same at every $x$. Integrating over the length $L$, with $\mu$ constant,

$$I_D=\frac{\mu Z}{L}\int_0^{V^*}Q_i\,du. \tag{6}$$

If $V_{DS}$ exceeds the value at which $Q_i$ reaches zero, the integral stops there. This value is $V_{Dsat}$. The short region beyond it is neglected compared with $L$.

## First derivation: integrate the current, then differentiate

Put $K=\mu C_{ox}Z/L$ and $v=V_{GS}-V_{FB}$. Since $\int\sqrt{\phi_0+V_{SB}+u}\,du=\tfrac23(\phi_0+V_{SB}+u)^{3/2}$, equation (6) becomes

$$I_D=K\left[(v-\phi_0)V^*-\frac{V^{*2}}2-\frac{2\gamma}{3}(b^3-a^3)\right]. \tag{7}$$

Below saturation $V^*=V_{DS}$ is fixed in both derivatives. The gate voltage appears in one term, so $g_m=KV^*$. For the body, $da/dV_{SB}=1/(2a)$ and $db/dV_{SB}=1/(2b)$, hence

$$\frac{\partial(b^3-a^3)}{\partial V_{SB}}=3b^2\frac1{2b}-3a^2\frac1{2a}=\frac32(b-a).$$

The minus sign in (7) and the minus sign in the definition of $g_{mb}$ cancel:

$$g_{mb}=K\gamma(b-a).$$

In saturation $V^*=V_{Dsat}$ depends on both $V_{GS}$ and $V_{SB}$. The extra term in each derivative is proportional to

$$\frac{\partial I_D}{\partial V^*}=K\left[v-\phi_0-V^*-\gamma b\right],$$

because $\partial b/\partial V^*=1/(2b)$. The bracket is the channel charge at the upper limit divided by $C_{ox}$, which is zero. The two expressions therefore survive unchanged. From $V^*=b^2-a^2=(b-a)(b+a)$,

$$R=\frac{K\gamma(b-a)}{K(b-a)(b+a)}=\frac{\gamma}{a+b},$$

which is (1).

The saturation value of $b$ follows from the same zero bracket. Replacing $\phi_0+V^*$ by $b^2-V_{SB}$ gives

$$b^2+\gamma b=v+V_{SB},\qquad
b=-\frac\gamma2+\sqrt{\frac{\gamma^2}{4}+v+V_{SB}}. \tag{8}$$

The positive root is required because $b$ is a positive square root.

Now let the reverse bias grow at fixed $V_{GS}$ and $V_{DS}$. Below saturation,

$$\frac{dR}{dV_{SB}}=-\frac{\gamma}{(a+b)^2}\left(\frac1{2a}+\frac1{2b}\right)
=-\frac{\gamma}{2ab(a+b)}=-\frac{R}{2ab}<0. \tag{9}$$

In saturation, differentiating (8) gives $db/dV_{SB}=1/(2b+\gamma)$, so

$$\frac{dR}{dV_{SB}}=-\frac{R}{a+b}\left(\frac1{2a}+\frac1{2b+\gamma}\right)<0. \tag{10}$$

A transistor can pass from one regime to the other as $V_{SB}$ rises, because

$$\frac{dV_{Dsat}}{dV_{SB}}=\frac{2b}{2b+\gamma}-1=-\frac{\gamma}{2b+\gamma}<0.$$

At the passage $V_{Dsat}=V_{DS}$, so $b$ and $R$ are continuous. The ratio therefore decreases throughout the range in which the source end stays strongly inverted.

## Second derivation: compare two small changes of charge

The second route uses the current integral (6) but never has to evaluate it. Consider the place in the channel where the potential is $u$, and change one terminal voltage slightly. By (4), the gate voltage does not alter $\psi_s$ at fixed $u$, so $Q_d$ stays the same and

$$\delta Q_i=C_{ox}\,\delta V_{GS}.$$

A change of body bias shifts the surface potential by $\delta\psi_s=\delta V_{SB}=-\delta V_{BS}$. With the gate-source voltage fixed, the oxide voltage $V_{GS}-V_{FB}-\phi_0-u$ is also fixed. The total charge $Q_i+Q_d$ then cannot change, and each electron charge lost to the channel has been replaced by an ionized acceptor:

$$\delta Q_i=-\delta Q_d=-C_{dep}\,\delta V_{SB}=C_{dep}\,\delta V_{BS},\qquad C_{dep}\equiv\frac{dQ_d}{d\psi_s}.$$

The body thus acts as a second gate, whose insulator is the depletion layer.

To find $C_{dep}$, let the depletion edge move by $dW$. The added charge is $dQ_d=qN_A\,dW$. It lies at depth $W$, so it raises the surface potential by $d\psi_s=qN_AW\,dW/\varepsilon_s$. Dividing,

$$C_{dep}=\frac{\varepsilon_s}{W}. \tag{11}$$

The position at which a given $u$ occurs may move when a terminal voltage changes. Equation (6) takes care of this, since it sums over potential and not over position. The end of the sum contributes nothing: below saturation it is fixed, and in saturation the charge there is zero. Therefore

$$R=\frac{\int_0^{V^*}C_{dep}\,du}{\int_0^{V^*}C_{ox}\,du}
=\frac1{V^*}\int_0^{V^*}\frac{C_{dep}}{C_{ox}}\,du. \tag{12}$$

The ratio is the average over channel potential of the two capacitances' ratio. For uniform doping, $W=\sqrt{2\varepsilon_s\psi_s/(qN_A)}$ turns (11) into $C_{dep}/C_{ox}=\gamma/(2\sqrt{\psi_s})$. With $\psi_s$ as the variable, running from $a^2$ to $b^2$,

$$R=\frac1{b^2-a^2}\int_{a^2}^{b^2}\frac{\gamma}{2\sqrt{\psi_s}}\,d\psi_s=\frac{\gamma(b-a)}{b^2-a^2}=\frac{\gamma}{a+b}.$$

The decrease also follows without differentiating this formula. Write $f(\psi_s)=C_{dep}/C_{ox}$, and let $M$ be its average between $A=a^2$ and $B=b^2$. Then

$$\frac{\partial M}{\partial A}=\frac{M-f(A)}{B-A},\qquad \frac{\partial M}{\partial B}=\frac{f(B)-M}{B-A}.$$

Because the depletion layer widens with $\psi_s$, $f$ is a decreasing function and $f(A)>M>f(B)$. Both derivatives are negative. Reverse bias raises $A$ one for one. It raises $B$ too, one for one below saturation and according to (8) in saturation. Hence $M=R$ falls.

## What each derivation assumes

Both routes assume static conditions, a long channel, a pinned surface potential and constant mobility. The first also uses the square-root law (2) from the start, and so is tied to uniform doping. In return it supplies the current itself.

The second uses uniform doping only to evaluate the final integral. If the doping varies with depth, the charge added at the depletion edge is $qN_A(W)\,dW$. This factor cancels in (11), so (12) still holds for a given constant $\phi_0$. The depletion layer still widens with $\psi_s$, and the saturation condition $\psi_s+Q_d(\psi_s)/C_{ox}=v+V_{SB}$ still moves $B$ upward. The decrease therefore outlives the closed formula (1), provided the doping does not vary along the channel.

## Limits and a second bias condition

For small $V_{DS}$, $b\to a$ and

$$R\to\frac{\gamma}{2\sqrt{\phi_0+V_{SB}}}=\frac{dV_T}{dV_{SB}}. \tag{13}$$

Since $b>a$ whenever $V^*>0$, this is an upper bound on $R$ at finite drain voltage. The channel near the drain has a wider depletion layer, which weakens the body's control there. The bound is also approached in saturation when $V_{GS}$ comes close to threshold, because $V_{Dsat}$ then becomes small. Within a few $kT/q$ of threshold, however, pinning fails, and the current (7) and the separate expressions for $g_m$ and $g_{mb}$ should not be used. Their ratio is much less affected, because below threshold too it is close to $C_{dep}/C_{ox}$ at the source, evaluated at the actual surface potential, which falls below the pinned value as the gate voltage is lowered. For the device below at zero bias the unpinned ratio is 0.42 at threshold and 0.48 at 1 V below it, against 0.414 from (13).

A circuit may hold the saturation current fixed instead of $V_{GS}$. With (8), the current is

$$I_D=K\int_{a^2}^{b^2}\left[(b^2+\gamma b)-(\psi_s+\gamma\sqrt{\psi_s})\right]d\psi_s .$$

The integrand is positive below the upper limit, so the current rises with $b$ and falls with $a$. If reverse bias raises $a$ while the current is held fixed, $b$ must rise as well. The sum $a+b$ grows, and $R$ again decreases.

## A GaN transistor

Take a lateral n-channel GaN MOSFET with a magnesium-doped body, $N_A=10^{17}$ cm⁻³, and 30 nm of SiO₂. The channel is 100 µm wide and 20 µm long, with mobility 100 cm²/Vs. These are rough model values. Polarization and fixed oxide charge are absorbed in $V_{FB}$, and $V_{GS}-V_{FB}$ is held at 9 V.

Magnesium is a deep acceptor, here 0.20 eV above the valence band. Neutrality gives $2.0\times10^{16}$ holes per cm³, so about 20% of the acceptors are ionized in the neutral body. In the depletion layer the bands bend down by volts and practically all are ionized, so $Q_d$ contains the full $N_A$. Equation (3) gives

$$\phi_0=3.40-0.200-0.02585\ln\frac{2.244\times10^{18}}{10^{17}}=3.12\ \text{V}.$$

The other constants are $\gamma=1.463$ V$^{1/2}$ and $K=57.55$ µA/V². At $V_{SB}=0$, $a=\sqrt{3.1195}=1.766$ V$^{1/2}$. In saturation (8) gives

$$b=-0.732+\sqrt{0.535+9}=2.356\ \text{V}^{1/2},$$

so $V_{Dsat}=b^2-a^2=2.43$ V and

$$R=\frac{1.463}{1.766+2.356}=0.355.$$

The separate values are $g_m=57.55\times2.4325=140.0$ µS and $g_{mb}=49.7$ µS.

At $V_{SB}=5$ V, $a=2.849$ and $b=3.081$ V$^{1/2}$, which gives $R=0.247$. The ratio has fallen by 30% relative to its zero-bias value. At $V_{DS}=0.1$ V it falls from 0.411 to 0.256, or by 38%. The source depletion layer meanwhile widens from 186 to 300 nm. The linear and saturation ratios draw together at 5 V because the saturation value of $b-a=V_{Dsat}/(a+b)$ has fallen: $V_{Dsat}$ has shrunk to 1.37 V, and $a+b$ has grown.

Pinning was tested against a numerical solution of the surface charge balance in which $\psi_s$ was free and saturation was not imposed. It used Boltzmann electrons, partly ionized acceptors, constant mobility and a charge-sheet separation of $Q_i$ from $Q_d$. At the three body biases and two drain voltages, its ratios differ from (1) by at most 0.9% of the formula's value. The surface density in that solution reaches about $20N_c$, beyond the range of Boltzmann statistics. With Fermi-Dirac electrons the ratios stay within 1.2% of (1). The separate transconductances fare worse, even far above threshold. The surface potential at the source then lies about 0.2 V above its pinned value, and in saturation $g_m$ and $g_{mb}$ come out 7 to 12% below the pinned values (for example $g_m=129$ instead of 140 µS at zero bias). The error largely cancels in the ratio.

## Where a real device departs from the model

The largest correction estimated here comes from mobility. At small $V_{DS}$, let $\mu\propto E^p$ with effective field $E=(Q_d+Q_i/2)/\varepsilon_s$. A gate change alters $E$ by $+C_{ox}\delta V_{GS}/(2\varepsilon_s)$. A body change adds $C_{dep}\delta V_{BS}$ to $Q_i$ and removes it from $Q_d$, altering $E$ by $-C_{dep}\delta V_{BS}/(2\varepsilon_s)$. Differentiating $\mu Q_i$ for each change gives

$$R=\frac{C_{dep}}{C_{ox}}\,\frac{1-s}{1+s},\qquad s=\frac{pQ_i}{2Q_d+Q_i}.$$

For mobility falling with field, $p=-0.3$, the zero-bias ratio is 0.524 instead of 0.414. For mobility rising with field, $p=+0.3$ gives 0.328. These are shifts of $+26\%$ and $-21\%$ relative to the constant-mobility value. At 5 V the two ratios are 0.284 and 0.232, so the ratio still decreases in both examples. This does not hold for every exponent. At $p=1$ the formula becomes $R=C_{dep}Q_d/[C_{ox}(Q_d+Q_i)]$. Both $C_{dep}Q_d$ and $Q_d+Q_i$ are independent of $V_{SB}$, so $R$ is constant, and for $p=1.5$ it rises with reverse bias, from 0.109 to 0.152. In saturation the shifts for $p=\mp0.3$ are about half as large, 0.401 and 0.313 against 0.355 at zero bias. The exponents are illustrative, not measured. Screening of charged defects is a different case, to the extent that it follows $Q_i$ and not $E$. If mobility depends on $Q_i$ alone, gate and body both act on it through $Q_i$, and the small-drain ratio stays at $C_{dep}/C_{ox}$. At larger drain voltage the average (12) is reweighted: $\mu\propto Q_i^{1/2}$ gives 0.365 in saturation instead of 0.355. Scattering by interface charge also depends on how close the electrons lie to the interface, and reverse bias pushes them closer.

Electron confinement and degeneracy add a bending that depends on the field. In a one-subband estimate that neglects the potential drop across the electron layer, the small-drain ratio is 0.414 at zero bias, practically unchanged, and 0.262 at 5 V, about 2% above the simple model. Including that drop self-consistently moves the zero-bias value to 0.419 and leaves 0.262 at 5 V. Two tendencies oppose each other. The extra bending widens the depletion layer and lowers $C_{dep}$, while the confinement energy grows with reverse bias and so raises the gate voltage needed to keep $Q_i$ fixed.

The remaining estimates are also small compared with the mobility shifts. At 425 K the zero-bias, small-drain ratio becomes 0.427, a rise of 3%. Replacing the relative permittivity 10.0 by 9.5 gives 0.404. Charge shared with the source and drain matters on a scale of $2W/L=3\%$ at 5 V, and this scale grows as the channel is shortened. In the numerical solution with Boltzmann electrons, an interface-trap density of $10^{12}$ cm⁻² eV⁻¹ changes the small-drain ratio from 0.408 to 0.411. That solution leaves out confinement, which raises the Fermi level needed for a given $Q_i$ as reverse bias grows and so fills more traps. With confinement included, the same uniform trap density raises the zero-bias ratio from 0.419 to 0.437, about 4%, and the shift grows roughly in proportion to the trap density, so it is not small for a poor interface. The planar junction field of 0.69 MV/cm and the GaN surface field of 0.76 MV/cm under the gate at the source lie below a rough breakdown value of 3 MV/cm. The source oxide field is 1.96 MV/cm if the oxide and its interface carry no net fixed or polarization charge, against a rough breakdown value of 10 MV/cm. Such charge at the interface leaves (1) unchanged when absorbed in $V_{FB}$, but it shifts the oxide field by about 0.46 MV/cm for every $10^{12}$ elementary charges per cm², so a real device needs its own check. Corners can also concentrate the field.

The results depend strongly on the body doping. A tenfold increase, to $10^{18}$ cm⁻³, multiplies $\gamma$ by $\sqrt{10}$, to 4.6 V$^{1/2}$. With $\phi_0$ kept at 3.12 V, threshold would then lie about 11 V above flat band, and the 9 V used here would not invert the channel. The computed ratios belong to the stated device, not to GaN transistors in general. The numerical output lists the values for all three body biases.

## Calculated quantities

```
Acceptor density = 1.0e+17 cm^-3; oxide = 30 nm
Relative permittivity: GaN 10.0, oxide 3.9
Gap = 3.40 eV; acceptor level = 0.20 eV
Masses / free mass: electron 0.2, hole 1.5
Mobility = 100 cm2/Vs
Channel width, length = 100, 20 um
VGS-VFB = 9.0 V; VDS = 0.1, 5.0 V
kT/q at 300 K = 0.02585 V; Nc = 2.244e+18 cm^-3
Bulk holes = 2.006e+16 cm^-3; EF-Ev = 0.2001 eV
phi0 = 3.1195 V; gamma = 1.4634 V^0.5
Cox = 0.1151 uF/cm2; K = 57.552 uA/V2
VSB = 0.0 V: VT-VFB = 5.7041 V
  VDsat = 2.4325 V; source W = 185.7 nm
  Source Cdep = 0.04768 uF/cm2
  Small-drain limit R = 0.4143 (no unit)
  Linear R: formula 0.4110, Poisson 0.4075 (no unit)
  Linear gm, gmb = 5.755, 2.365 uS
  Saturation R: formula 0.3550, Poisson 0.3562 (no unit)
  Saturation gm, gmb = 139.993, 49.694 uS
VSB = 2.0 V: VT-VFB = 6.4305 V
  VDsat = 1.9811 V; source W = 237.9 nm
  Source Cdep = 0.03722 uF/cm2
  Small-drain limit R = 0.3234 (no unit)
  Linear R: formula 0.3218, Poisson 0.3209 (no unit)
  Linear gm, gmb = 5.755, 1.852 uS
  Saturation R: formula 0.2970, Poisson 0.2983 (no unit)
  Saturation gm, gmb = 114.017, 33.862 uS
VSB = 5.0 V: VT-VFB = 7.2893 V
  VDsat = 1.3721 V; source W = 299.6 nm
  Source Cdep = 0.02956 uF/cm2
  Small-drain limit R = 0.2568 (no unit)
  Linear R: formula 0.2560, Poisson 0.2561 (no unit)
  Linear gm, gmb = 5.755, 1.473 uS
  Saturation R: formula 0.2468, Poisson 0.2480 (no unit)
  Saturation gm, gmb = 78.969, 19.486 uS
dR/dVSB at 0 V: linear -0.06485, sat -0.03832 V^-1
Neglected effects; R has no unit, small drain unless stated:
Confinement+degeneracy R at 0, 5 V: 0.4138, 0.2617
Mobility ~ field^-0.3, R at 0, 5 V: 0.5238, 0.2844
Mobility ~ field^+0.3, R at 0, 5 V: 0.3276, 0.2318
Traps 1e12 cm^-2 eV^-1, Poisson R at 0 V: 0.4113
425 K: phi0 = 2.9410 V, R at 0 V = 0.4266
Permittivity 9.5: R at 0 V = 0.4038
Charge-sharing scale 2W/L at 5 V = 3.00 %
Largest planar junction field = 0.691 MV/cm
Source oxide field = 1.960 MV/cm
Tunnel estimate: barrier 3.0 eV, mass 0.4 free mass
Gate tunnelling current density = 9.0e-44 A/cm2
```
